Dear colleague, the phonon part of the resistance of a lead line on a silicon chip can be predicted, and its response to a change can be read from one integral. The question I put to you is this: **if one condition of the line is changed, does its resistance rise or fall, and by how much?**

## The line and the five changes

The line is a model of normal-state lead. Its length and cross-section are fixed, so its resistance is proportional to the resistivity $\rho$. Phonons scatter its electrons as in a cubic bulk crystal, and no other scattering is included. The starting temperature is 300 K.

- **A.** The line is cooled to 77 K.
- **B.** The lattice stiffens: every phonon frequency is multiplied by $s=$ 1.05. Atomic masses, polarisation vectors and the gradient of the potential that an electron feels from a displaced atom stay as they were.
- **C.** The frequencies are multiplied by the same $s$ at unchanged atomic masses and polarisation vectors, but the transport coupling constant $\lambda_{tr}$ is held fixed.
- **D.** The plasma frequency of the conduction electrons is multiplied by 0.95, at a fixed phonon spectrum and fixed coupling.
- **E.** A narrow vibrational mode is added above the lead spectrum, and it scatters electrons too.

Changes B to E are to be judged at 300 K, and then again at 77 K and 10 K. In each comparison the temperature is the same before and after the change. Try to give the signs before you read on.

## The result that answers them

Let $f_0$ be the Fermi function, $n=1/(e^{\beta\hbar\omega}-1)$ the Bose function, $\beta=1/(k_BT)$, and $v_x$ the electron velocity along the field $E$. Energies $\varepsilon_k$ are measured from the Fermi level, and the electron charge is $-e$. The phonons stay in equilibrium. The lowest-order variational solution of the linearised Boltzmann equation uses the trial form

$$\delta f_k=-eE\tau\,v_x\left(-\frac{\partial f_0}{\partial\varepsilon}\right)$$

with a single amplitude $\tau$. Projecting the equation on $v_x$ fixes it:

$$\frac1\tau=\frac{\beta}{2}\,\frac{\sum_{kk'}P_{kk'}(v_x-v_x')^2}{\sum_k v_x^2(-\partial f_0/\partial\varepsilon)} .$$

Here $P_{kk'}$ is the equilibrium transition rate by the golden rule, with absorption and emission of one phonon. By detailed balance the two processes contribute equally to the double sum. I take velocities, matrix elements $g$ and densities of states as constant over the thermal energy range around the Fermi level. The energy integral for absorption is then

$$n\int d\varepsilon\,f_0(\varepsilon)\,[1-f_0(\varepsilon+\hbar\omega)]=\hbar\omega\,n(n+1).$$

What remains is a property of the Fermi surface and the phonons, the transport spectral function

$$\alpha_{tr}^2F(\omega)=\frac{\sum_{kk'\nu}|g_{kk'\nu}|^2(v_x-v_x')^2\,\delta(\varepsilon_k)\delta(\varepsilon_{k'})\delta(\omega-\omega_{k'-k,\nu})}{2\hbar\sum_k v_x^2\,\delta(\varepsilon_k)} ,$$

where $\nu$ labels the phonon branches and the sums run over one spin direction. Collecting the factors gives $1/\tau=4\pi\int d\omega\,\alpha_{tr}^2F\,\beta\hbar\omega\,n(n+1)$. Since $n(n+1)=1/(4\sinh^2x)$ with $x=\hbar\omega/(2k_BT)$, this is

$$\frac1\tau=\frac{4\pi k_BT}{\hbar}\int_0^\infty\frac{d\omega}{\omega}\,\alpha_{tr}^2F(\omega)\left[\frac{x}{\sinh x}\right]^2,\qquad \rho=\frac{1}{\varepsilon_0\omega_p^2\tau}.$$

The second formula follows from the current carried by $\delta f_k$, with $\omega_p^2=(2e^2/\varepsilon_0V)\sum_kv_x^2\delta(\varepsilon_k)$ for a crystal of volume $V$. The factor 2 counts spin.

For small $x$ the bracket squared is $1-x^2/3+\dots$, so at high temperature

$$\frac{\hbar}{\tau}\simeq2\pi\lambda_{tr}k_BT\left[1-\frac{\hbar^2\langle\omega^2\rangle}{12k_B^2T^2}\right],\qquad \lambda_{tr}=2\int\frac{d\omega}{\omega}\,\alpha_{tr}^2F .$$

The average is $\langle\omega^2\rangle=(2/\lambda_{tr})\int d\omega\,\omega\,\alpha_{tr}^2F$.

## First by reasoning

Call the factor $[x/\sinh x]^2$ the thermal weight of a mode. It is 1 for a mode with $\hbar\omega\ll k_BT$ and falls steadily as $x$ grows, because its logarithmic slope in $x$ is $-2(x\coth x-1)$, which is negative.

**A: the resistance falls, and by more than in proportion to $T$.** The prefactor gives the proportional part. Cooling also raises every $x$ and lowers every thermal weight. Thus $\rho/T$ falls as well. In terms of the local exponent

$$p(T)=\frac{d\ln\rho}{d\ln T}=1+\big\langle2(x\coth x-1)\big\rangle ,$$

where the average is taken with the integrand of $1/\tau$ as weight, $p$ is larger than 1 for every phonon spectrum.

**B: the resistance falls, roughly as $s^{-2}$ when warm and more steeply when cold.** For a given potential gradient, $|g|^2$ is proportional to $1/\omega$, since a stiffer mode has smaller vibrational amplitude. This gives one factor $1/s$. Spreading the spectrum over a wider frequency range gives another:

$$\alpha_{tr}^2F(\omega)\;\to\;s^{-2}\,\alpha_{tr}^2F(\omega/s),\qquad \lambda_{tr}\;\to\;s^{-2}\lambda_{tr}.$$

The thermal weights fall too, which adds to the effect.

**C: the resistance falls, but when warm the effect is of second order in $\hbar\omega/(k_BT)$.** Here $\alpha_{tr}^2F(\omega)\to\alpha_{tr}^2F(\omega/s)$. The measure $d\omega/\omega$ does not notice a common stretch, so $\lambda_{tr}$ keeps its value. Since the atomic masses and polarisation vectors are unchanged, the squared potential gradient must have risen by a factor $s^2$ to compensate for the stiffening. The thermal weights alone respond. A stiffer lattice therefore does not by itself fix the size of the response: you must also say what happened to the coupling.

**D: the resistance rises by the same factor at every temperature.** The plasma frequency stands outside the integral, and it enters as $\omega_p^{-2}$.

**E: the resistance rises, and the relative rise shrinks on cooling.** The added contribution to $1/\tau$ is positive. If the mode brings $\Delta\lambda$, the relative rise stays below $\Delta\lambda/\lambda_{tr}$, because its thermal weight is smaller than that of any lead mode below it. Since $x\coth x$ increases with $x$, its weight also drops faster on cooling than the weights of the lead modes.

## Then by calculation

### A spectrum for the line

The sizes need a spectral function. I assume the Debye-like form

$$\alpha_{tr}^2F(\omega)=2\lambda_{tr}(\omega/\omega_D)^4\quad(\omega<\omega_D),$$

and zero above the cutoff $\omega_D=k_B\Theta/\hbar$. The prefactor is the one that returns $\lambda_{tr}$ on integration. For $\Theta$ I use the compiled Debye temperature of lead, 105 K (listed by Wikipedia, temperature not stated). As further assumed parameters I take $\lambda_{tr}=$ 1.5, a strong coupling, and $\hbar\omega_p=$ 10 eV. The resistivities and percentages below belong to this model.

With $u=\Theta/T$ and $z=\omega/\omega_D$ the scattering rate becomes

$$\frac{\hbar}{\tau}=2\pi\lambda_{tr}k_BT\,G(u),\qquad G(u)=4\int_0^1dz\,z^3\left[\frac{uz/2}{\sinh(uz/2)}\right]^2 .$$

The spectrum has $\langle\omega^2\rangle=\frac23\omega_D^2$. Hence $G\simeq1-c$ at high temperature, with $c=\Theta^2/(18T^2)$.

At 300 K this gives $\hbar/\tau=$ 242 meV and $\rho=$ 1.80 × 10⁻⁷ Ω m. The strong coupling shows in the ratio $\hbar/(\tau k_BT)=$ 9.36.

For the cold end, put $y=\hbar\omega/(k_BT)$:

$$G(u)=\frac{4}{u^4}\int_0^u dy\,\frac{y^5e^y}{(e^y-1)^2}\;\to\;\frac{480\,\zeta(5)}{u^4}\qquad(T\ll\Theta),$$

where $\zeta$ is the Riemann zeta function. So $\rho\propto T\,G$ tends to a $T^5$ law.

### A: cooling

The ratio of the two resistivities is

$$\frac{\rho(T_1)}{\rho(T_0)}=\frac{T_1G(\Theta/T_1)}{T_0G(\Theta/T_0)}= $$ 

0.233, with $T_0=$ 300 K and $T_1=$ 77 K. Proportionality to $T$ would have given 0.257. The resistance falls by 76.7 per cent, and the extra drop comes from the thermal weights. At the lower temperature the correction is $c=$ 0.103, and the estimate $1-c$ agrees with the integral $G$ to within one per cent.

### B and C: stiffening

Substituting $\omega=s\omega'$ in the integral moves the factor $s$ from the spectrum into the temperature. For any shape of spectrum,

$$\rho_C(T)=s\,\rho(T/s),\qquad \rho_B(T)=\frac{1}{s}\,\rho(T/s).$$

You can therefore predict the stiffened line from a measured phonon resistivity of the original line, taken at the slightly lower temperature $T/s$. For a small stretch the logarithmic responses follow at once:

$$\frac{d\ln\rho_B}{d\ln s}=-(1+p),\qquad \frac{d\ln\rho_C}{d\ln s}=1-p .$$

When warm, $p$ tends to 1, and the responses tend to $-2$ and 0. When cold, $p$ tends to 5 for the assumed spectrum, and they tend to $-6$ and $-4$.

At 300 K, change B lowers the resistance by 9.36 per cent, while change C lowers it by 0.0696 per cent. The second number is close to $(s^2-1)c$, the change of the high-temperature correction, which is 0.0698 per cent.

At 10 K the exponent is $p=$ 4.69. Change B now lowers the resistance by 24.4 per cent, and C by 16.6 per cent. The limiting law $s^{-6}$ would give B a fall of 25.4 per cent. The actual fall is smaller, because the upper limit $u$ of the integral over $y$ is finite and grows with $s$, which adds to the scattering.

### D: a lower plasma frequency

The resistivity is multiplied by the inverse square of 0.95, so it rises by 10.8 per cent at every temperature. Raising $\lambda_{tr}$ by this same factor, with the shape of the spectrum unchanged, would have the same effect. The phonon resistivity contains the combination $\lambda_{tr}/\omega_p^2$, and its measurement does not separate the two.

### E: an added mode

Let the narrow mode have frequency $\Omega$. Its contribution to the spectral function is $\frac12\Delta\lambda\,\Omega\,\delta(\omega-\Omega)$, which adds $\Delta\lambda$ to $\lambda_{tr}$. With $X=\hbar\Omega/(2k_BT)$ the relative rise is

$$\frac{\Delta\rho}{\rho}=\frac{\Delta\lambda}{\lambda_{tr}}\,\frac{[X/\sinh X]^2}{G(\Theta/T)} .$$

I assume $\hbar\Omega=$ 40 meV and $\Delta\lambda=$ 0.15. The lead cutoff is 9.05 meV, so the mode does lie above the spectrum. The coupling constant rises by 10.0 per cent, but the resistance rises by 8.28 per cent at 300 K and by 0.974 per cent at 77 K. The mode counts fully in $\lambda_{tr}$ and partly in the resistance.

## What your readings can tell apart

The table collects the relative changes of resistance in per cent, each against the original line at the same temperature.

| Change | 300 K | 77 K | 10 K |
|---|---|---|---|
| B: stiffer, fixed potential gradient | −9.36 | −10.2 | −24.4 |
| C: stiffer, fixed $\lambda_{tr}$ | −0.0696 | −1.02 | −16.6 |
| D: lower plasma frequency | 10.8 | 10.8 | 10.8 |
| E: added mode | 8.28 | 0.974 | 3.83 × 10⁻¹⁵ |

If one of these four changes has occurred, a warm and a cold reading identify it. A rise by the same factor at both temperatures points to D. A rise that disappears on cooling points to E. A fall that grows on cooling points to a stiffer lattice.

To distinguish B from C you need the absolute change at one temperature, for example at the warm end. Their resistivities differ by the factor $s^2$ at every temperature, so the normalised curve $\rho(T)/\rho(T_0)$ is the same for both. That curve tells you how far the frequencies have moved, and the absolute change then tells you whether the coupling has moved with them.